# The rovibrational kinetic operator from the metric tensor by automatic differentiation, part 2

The task is to obtain the complete rovibrational kinetic operator of a nonlinear molecule in curvilinear internal coordinates $q_k$ from a routine that returns the atomic positions $\mathbf r_i(q)$ in a body-fixed frame, with $\sum_i m_i\mathbf r_i=0$. Arithmetic with truncated Taylor polynomials (jets) supplies the derivatives. An analytic triatomic operator is needed for comparison.

Hartree atomic units are used ($\hbar=m_e=1$), and repeated indices are summed. Indices $k,l$ label internal coordinates, $\alpha,\beta$ the body axes $x,y,z$, and $a,b$ both kinds.

The laboratory positions are $\mathbf X_i=\mathbf X_{\rm cm}+R\,\mathbf r_i(q)$ with $R$ a rotation matrix; $\xi_i=\sqrt{m_i}\,\mathbf X_i$ and $M=\sum m_i$. With $\mathbf t_{ik}=\partial\mathbf r_i/\partial q_k$ and $\mathbf t_{i\alpha}=\mathbf e_\alpha\times\mathbf r_i$, the metric tensor and its inverse are
$$g_{ab}(q)=\sum_i m_i\,\mathbf t_{ia}\cdot\mathbf t_{ib},\qquad G=g^{-1}. \tag{1}$$
The rotational block of $g$ is the inertia tensor $I$; the superscript "vib" marks a vibrational block. The vectors $E_a$, with components $\sqrt{m_i}R\mathbf t_{ia}$, have Gram matrix $g$. The volume element is $\sqrt{\det g}\;dq\,d\Omega$, where $d\Omega$ assigns the volume $d^3\omega$ to small body-frame rotations $\boldsymbol\omega$ about $R$.

Wave functions $\psi$ are normalized with a chosen weight $\rho(q)\,dq\,d\Omega$. With $L=\ln(\det g/\rho^2)$, $L_k=\partial_kL$, $p_k=-i\partial_k$ and $J_\alpha$ the total angular momentum along body axis $\alpha$, the operator is
$$T=\tfrac12\rho^{-1}p_k\rho G_{kl}p_l+\tfrac12\left(\rho^{-1}p_k\rho G_{k\alpha}J_\alpha+J_\alpha G_{\alpha k}p_k\right)+\tfrac12G_{\alpha\beta}J_\alpha J_\beta+U, \tag{4}$$
with the pseudopotential
$$U=\frac18\,\rho^{-1}\partial_k\!\left(\rho\,G_{kl}L_l\right)+\frac1{32}\,G_{kl}L_kL_l . \tag{3}$$
At a given geometry $U$ depends on the measure alone: new coordinates $q'$ with $\rho'=1$ have the $U$ of the old coordinates with $\rho=|\partial q'/\partial q|$. A constant factor in $\rho$ has no effect.

### The analytic triatomic operator

Atom 0 is central, $\mathbf b_j=\mathbf X_j-\mathbf X_0$ ($j=1,2$) are the bond vectors with lengths $r_j$, and $\theta$ is the angle between them. The body $z$ axis lies along the bisector and $y$ is normal to the plane, so that $\mathbf b_1=r_1(s_h,0,c_h)$ and $\mathbf b_2=r_2(-s_h,0,c_h)$ with $s_h=\sin\frac\theta2$, $c_h=\cos\frac\theta2$. Also $c=\cos\theta$, $s=\sin\theta$.

The derivation avoids inverting $g$. The dual vectors $E^a=G_{ab}E_b$ satisfy $E^a\cdot E_b=\delta_{ab}$ and $E^a\cdot E^b=G_{ab}$. A displacement $\delta\xi=E_b\,\delta q_b$ has $\delta q_a=E^a\cdot\delta\xi$, so $E^a$ is the gradient of the linear function that extracts $\delta q_k$ or $\omega_\alpha$ from a displacement. For functions of the bond vectors, $\nabla_{X_j}=\nabla_{b_j}$ and $\nabla_{X_0}=-\nabla_{b_1}-\nabla_{b_2}$. Summing $m_i^{-1}\nabla_{X_i}q_a\cdot\nabla_{X_i}q_b$ over the three atoms gives
$$G_{ab}=\sum_{jj'}W_{jj'}\,\nabla_{b_j}q_a\cdot\nabla_{b_{j'}}q_b,\quad W_{jj}=\frac1{\mu_j}=\frac1{m_j}+\frac1{m_0},\quad W_{12}=\frac1{m_0}.$$
The abbreviations are $a_j=1/(\mu_jr_j^2)$, $A=a_1+a_2$, $b=1/(m_0r_1r_2)$.

For motion in the plane let $\phi_j$ be the angle of $\mathbf b_j$ measured from $z$ towards $x$, with unit vectors $\hat r_j=(\sin\phi_j,0,\cos\phi_j)$ and $\hat\phi_j=(\cos\phi_j,0,-\sin\phi_j)$, where $\phi_1=\theta/2$, $\phi_2=-\theta/2$. The gradients are $\nabla_{b_j}r_j=\hat r_j$ and $\nabla_{b_j}\phi_j=\hat\phi_j/r_j$. The scalar products are $\hat r_1\cdot\hat r_2=\hat\phi_1\cdot\hat\phi_2=c$, $\hat r_1\cdot\hat\phi_2=\sin(\phi_1-\phi_2)=s$, $\hat r_2\cdot\hat\phi_1=-s$, $\hat r_j\cdot\hat\phi_j=0$. Hence
$$G_{\phi_j\phi_j}=a_j,\quad G_{\phi_1\phi_2}=bc,\quad G_{r_1\phi_2}=\frac{s}{m_0r_2},\quad G_{r_2\phi_1}=-\frac{s}{m_0r_1},\quad G_{r_j\phi_j}=0 .$$
A rotation about $y$ carries $z$ towards $x$, because $\mathbf e_y\times\mathbf e_z=\mathbf e_x$. Therefore $\delta\phi_1=\tfrac12\delta\theta+\omega_y$ and $\delta\phi_2=-\tfrac12\delta\theta+\omega_y$, or $\delta\theta=\delta\phi_1-\delta\phi_2$ and $\omega_y=\tfrac12(\delta\phi_1+\delta\phi_2)$. Bilinearity gives, with 1 and 2 standing for $r_1$ and $r_2$,
$$G_{jj}=\frac1{\mu_j},\quad G_{12}=\frac{c}{m_0},\quad G_{1\theta}=-\frac{s}{m_0r_2},\quad G_{2\theta}=-\frac{s}{m_0r_1},\quad G_{\theta\theta}=A-2bc,$$
$$G_{1y}=\frac{s}{2m_0r_2},\quad G_{2y}=-\frac{s}{2m_0r_1},\quad G_{\theta y}=\frac{a_1-a_2}2,\quad G_{yy}=\frac{A+2bc}4 . \tag{9}$$

Out of the plane, $(\boldsymbol\omega\times\mathbf b)_y=\omega_zb_x-\omega_xb_z$. With $\eta_j=\delta b_{jy}/r_j$ this reads $\eta_1=s_h\omega_z-c_h\omega_x$ and $\eta_2=-s_h\omega_z-c_h\omega_x$, so $\omega_x=-(\eta_1+\eta_2)/2c_h$ and $\omega_z=(\eta_1-\eta_2)/2s_h$. The gradients are $\mathbf e_y/r_j$, which gives $G_{\eta_j\eta_j}=a_j$, $G_{\eta_1\eta_2}=b$ and no coupling to in-plane variables. Then, using $2s_hc_h=s$,
$$G_{xx}=\frac{A+2b}{4c_h^2},\qquad G_{zz}=\frac{A-2b}{4s_h^2},\qquad G_{xz}=-\frac{a_1-a_2}{2s}. \tag{10}$$

The determinant comes from the volume element. One has $d^9\xi=(m_0m_1m_2)^{3/2}d^9X$. The map to $(\mathbf X_{\rm cm},\mathbf b_1,\mathbf b_2)$ has, for each Cartesian component, the matrix with rows $(m_0,m_1,m_2)/M$, $(-1,1,0)$, $(-1,0,1)$, whose determinant is $(m_0+m_1+m_2)/M=1$. The translations have Gram matrix $M\cdot1$ and take the factor $M^{3/2}$. Further $d^3b_j=dr_j\,(r_jd\phi_j)(r_jd\eta_j)$, the Jacobian of $(\phi_1,\phi_2)$ with respect to $(\theta,\omega_y)$ is $\tfrac12+\tfrac12=1$, and that of $(\eta_1,\eta_2)$ with respect to $(\omega_x,\omega_z)$ is $2s_hc_h=s$. Squaring,
$$\det g=\left(\frac{m_0m_1m_2}{M}\right)^3r_1^4r_2^4\sin^2\theta. \tag{11}$$

For the pseudopotential put $v_k=G_{kl}L_l$. With $\rho=\sin\theta$ the derivatives are $(L_1,L_2,L_\theta)=(4/r_1,4/r_2,0)$. Then $G_{kl}L_kL_l=16A+32bc$. The component $v_1=4/(\mu_1r_1)+4c/(m_0r_2)$ has $\partial_1v_1=-4a_1$, likewise $\partial_2v_2=-4a_2$, and $v_\theta=-8bs$ gives $s^{-1}\partial_\theta(sv_\theta)=-16bc$. Equation (3) yields $U=-\tfrac12A-2bc+\tfrac12A+bc$, so
$$U_{\rho=\sin\theta}=-b\cos\theta. \tag{12}$$
With $\rho=1$, $L_\theta=2c/s$. Each stretch–bend term of $G_{kl}L_kL_l$ is $2(-s/m_0r_2)(4/r_1)(2c/s)=-16bc$, the two together cancel the $32bc$ above, and $G_{kl}L_kL_l=16A+4\cot^2\theta\,G_{\theta\theta}$. The component $v_1$ gains $-2c/(m_0r_2)$, which does not depend on $r_1$, so $\partial_1v_1+\partial_2v_2=-4A$ still. Now $v_\theta=-8bs+2\cot\theta\,G_{\theta\theta}$, and with $\partial_\theta G_{\theta\theta}=2bs$,
$$\partial_\theta v_\theta=-8bc+4bc-2\csc^2\theta\,G_{\theta\theta}.$$
Collecting, $U=-\tfrac12A-\tfrac12bc-\tfrac14\csc^2\theta\,G_{\theta\theta}+\tfrac12A+\tfrac18\cot^2\theta\,G_{\theta\theta}$, and $2\csc^2\theta-\cot^2\theta=1+\csc^2\theta$ gives
$$U_{\rho=1}=-\frac{bc}2-\frac{G_{\theta\theta}}8(1+\csc^2\theta)=-\frac A8(1+\csc^2\theta)+\frac{b\cos^3\theta}{4\sin^2\theta}. \tag{13}$$
The second form follows from $-\tfrac12bc+\tfrac14bc(1+\csc^2\theta)=\tfrac14bc\cot^2\theta$.

### Other coordinates and another frame

Radau vectors $\mathbf R_1,\mathbf R_2$ point from a common origin to atoms 1 and 2, and the central atom is placed at $\mathbf r_0=(1-1/\alpha)\mathbf d$, with $\mathbf d=(m_1\mathbf R_1+m_2\mathbf R_2)/m_{12}$, $m_{12}=m_1+m_2$, $\alpha=\sqrt{m_0/M}$. The internal kinetic energy in Jacobi form has the vector $\mathbf R_1-\mathbf R_2$ with reduced mass $m_1m_2/m_{12}$ and the vector $\mathbf d-\mathbf r_0=\mathbf d/\alpha$ with reduced mass $m_0m_{12}/M=\alpha^2m_{12}$. The second term is $\tfrac12m_{12}\dot{\mathbf d}^2$, and the two together are the two-body decomposition of $\tfrac12m_1\dot{\mathbf R}_1^2+\tfrac12m_2\dot{\mathbf R}_2^2$. So $W=\operatorname{diag}(1/m_1,1/m_2)$, and (9) to (13) hold for $(R_1,R_2,\gamma)$, in the frame that bisects $\mathbf R_1$ and $\mathbf R_2$, with $1/m_0$ set to zero: $b=0$, $\mu_j=m_j$, every term in $1/m_0$ drops from (9), and the prefactor in (11) becomes $(m_1m_2)^3$. The vibrational block is $\operatorname{diag}(1/m_1,1/m_2,A')$ with $A'=1/(m_1R_1^2)+1/(m_2R_2^2)$, and $U=-A'(1+\csc^2\gamma)/8$ for $\rho=1$.

The third set uses Simons–Parr–Finlan stretches and a cosine bend, $(1-r_e/r_1,\,1-r_e/r_2,\,\cos\theta)$, with $\rho=1$. Its measure is proportional to $\sin\theta/(r_1^2r_2^2)$ in valence variables, so $L_j=8/r_j$, $L_\theta=0$, $G_{kl}L_kL_l=64A+128bc$. With $v_1=8/(\mu_1r_1)+8c/(m_0r_2)$ one finds $r_1^2\partial_1(r_1^{-2}v_1)=-2v_1/r_1-8a_1=-24a_1-16bc$, and $v_\theta=-16bs$ contributes $-32bc$. The sum over the three coordinates is $-24A-64bc$, and
$$U_{\rm SPF}=-3A-8bc+2A+4bc=-A-4b\cos\theta. \tag{14}$$

The Eckart frame is fixed by $\sum m_i\mathbf r_i^0\times\mathbf r_i'=0$ with a reference geometry $\mathbf r_i^0$. For a planar molecule with all $y$ components zero, the $x$ and $z$ components of the condition hold trivially. Rotate the centre-of-mass positions by $\beta$ about $y$, $x'=x\cos\beta+z\sin\beta$, $z'=z\cos\beta-x\sin\beta$. The $y$ component is
$$\sum m(z^0x'-x^0z')=P\cos\beta+Q\sin\beta,\quad P=\sum m(z^0x-x^0z),\quad Q=\sum m(x^0x+z^0z),$$
which vanishes for $\cos\beta=Q/\mathcal N$, $\sin\beta=-P/\mathcal N$, $\mathcal N^2=P^2+Q^2$; this branch has $\beta=0$ at the reference. In the program this is three lines of jet arithmetic. If $S$ is the rotation, then $\mathbf t'_{ik}=S(\mathbf t_{ik}+\partial_k\beta\,\mathbf t_{iy})$ and $\mathbf t'_{i\alpha}=S\,[(S^T\mathbf e_\alpha)\times\mathbf r_i]$. The new vectors are related to the old by a block-triangular matrix with diagonal blocks $1$ and $S$, so $\det g$ is unchanged. The block $G_{kl}$ is built from gradients of the $q_k$, which do not refer to the frame. Then $U$ is unchanged as well.

Differentiating the Eckart condition gives $\sum m_i\mathbf r^0_i\times\mathbf t'_{ik}=0$, and $g_{k\alpha}=\mathbf e_\alpha\cdot\sum m_i\mathbf r'_i\times\mathbf t'_{ik}$ by the cyclic property of the triple product. At the reference $g_{k\alpha}=0$, the matrix is block diagonal, $G_{k\alpha}=0$ and $G_{\alpha\beta}=(I^{-1})_{\alpha\beta}$. In a general frame, eliminating the vibrational rows of $gG=1$ gives the rotational block of $G$ as $(I-g_{\alpha k}(g^{\rm vib})^{-1}_{kl}g_{l\beta})^{-1}$, which is at least as large as $I^{-1}$. For a triatomic, $\mathbf t_{ix}$ and $\mathbf t_{iz}$ point along $y$ while the $\mathbf t_{ik}$ lie in the plane, so only $G_{yy}$ is affected. Reading $G_{yy}/2$ in the bisector frame as a rotational constant is a mistake; the excess belongs with the Coriolis terms of (4). Eliminating the vibrational rows of $Gg=1$ gives $G_{yy}-G_{yk}(G^{\rm vib})^{-1}_{kl}G_{ly}=1/g_{yy}=1/I_{yy}$, so the classical in-plane kinetic energy is $\tfrac12G_{kl}(p_k+\zeta_kJ_y)(p_l+\zeta_lJ_y)+J_y^2/2I_{yy}$ with $\zeta_k=(G^{\rm vib})^{-1}_{kl}G_{ly}$, and the excess is absorbed in a shift of the vibrational momenta.

### Matrix elements on a grid

For $J=0$, $\rho=1$ and real basis functions $\chi_\nu$, one integration by parts gives
$$H_{\nu\nu'}=\int dq\left[\tfrac12\partial_k\chi_\nu\,G_{kl}\,\partial_l\chi_{\nu'}+\chi_\nu(U+V)\chi_{\nu'}\right].$$
This form is symmetric under any quadrature and needs $\partial G$ only inside $U$. At the minimum $q^0$ let $G^0$ be the vibrational block and $F$ the Hessian of $V$. Factor $G^0=KK^T$, diagonalize $K^TFK=O\omega^2O^T$, and set $q=q^0+\Lambda x$ with $\Lambda=KO\omega^{-1/2}$. Then $\partial_q=\Lambda^{-T}\partial_x$ and $\tilde G=\Lambda^{-1}G\Lambda^{-T}$. At the minimum $\tilde G=\omega^{1/2}O^TK^{-1}KK^TK^{-T}O\omega^{1/2}=\omega$ and $\Lambda^TF\Lambda=\omega^{-1/2}\omega^2\omega^{-1/2}=\omega$, so the quadratic Hamiltonian is a sum of uncoupled oscillators $\tfrac12\omega_k(-\partial_{x_k}^2+x_k^2)$. The Jacobian is constant and $U$ is untouched. The $\omega_k^2$ are the eigenvalues of $G^0F$. Under a change of coordinates with Jacobian matrix $\mathcal J$, $G^0\to\mathcal JG^0\mathcal J^T$ and, because the gradient of $V$ vanishes, $F\to\mathcal J^{-T}F\mathcal J^{-1}$; the product undergoes a similarity transformation, and the $\omega_k$ are the same in every set.

The basis consists of products of Hermite functions $h_n(x_k)$, whose derivatives are $h_n'=\sqrt{n/2}\,h_{n-1}-\sqrt{(n+1)/2}\,h_{n+1}$. With the matrices $B$ and $B_k$ holding $\chi_\nu$ and $\partial_{x_k}\chi_\nu$ at the Gauss–Hermite nodes, multiplied by the square roots of the weights,
$$H=\tfrac12B_k^T\tilde G_{kl}B_l+B^T(U+V)B .$$

Closed formulas are now available for $G$, $\det g$ and $U$ in valence and Radau coordinates and for $U$ in the third coordinate set, together with a symmetric matrix form of the $J=0$ Hamiltonian on a grid. What remains is the error analysis, the worked example of bent TiO$_2$ and the numerical check of the operator.
